**Grading away the hole spike in a p-on-n HgCdTe heterojunction**

A wide-gap P layer lies on a narrow-gap n layer, both made of HgCdTe but with different compositions. Holes that travel from n to P meet a step ΔEv in the valence band. The aim is to find the linear grading lengths that leave no spike in their path, and the forward bias above which the spike returns. Cover the text below each "Predict" line until you have an answer.

**1. Premises and conventions**

- The doping changes abruptly at x = 0. The n layer (x < 0) has donor density Nd, and the P layer (x > 0) has acceptor density Na. Both densities are uniform and fully ionised.
- The depletion approximation holds: the charge density is +qNd for −xn < x < 0, −qNa for 0 < x < xp, and zero elsewhere. There is no interface charge.
- The permittivity ε is the same throughout.
- q > 0 is the elementary charge, φ is the electrostatic potential, and Ev is the valence-band edge as an electron energy. The hole energy is U = −Ev, so a hole is driven towards lower U.
- Between neutral n and neutral P, the composition raises the hole energy by ΔEv > 0. The rise is linear in x and occupies 0 < x < L, with 0 < L < xp.
- V is the voltage of P relative to n, so V > 0 is forward bias. All of it drops across the depletion region, and V < Vbi, where Vbi > 0 is the built-in potential.

With a suitable zero of energy, the hole energy is

U(x) = qφ(x) + B(x),  (1)

where B = 0 for x ≤ 0, B = ΔEv·x/L for 0 ≤ x ≤ L, and B = ΔEv for x ≥ L.

"No spike" means that U never rises on the way from n to P.

**2. The electrostatic slope**

*Predict: on the P side, does the electrostatic part qφ help the hole forward or hold it back? Where is its push weakest?*

Poisson's equation on the depleted P side is d²φ/dx² = qNa/ε. The field vanishes at the depletion edge xp, so one integration gives

dφ/dx = −(qNa/ε)(xp − x), 0 ≤ x ≤ xp.  (2)

The slope is negative, so the electrostatic part drives holes towards P. Its magnitude falls linearly to zero at xp, so the push is weakest at that edge.

On the n side, d²φ/dx² = −qNd/ε, and the field vanishes at −xn. Hence

dφ/dx = −(qNd/ε)(x + xn), −xn ≤ x ≤ 0.  (3)

With uniform ε and no interface charge, the slope of φ is continuous at x = 0. Equating (2) and (3) there gives

Na·xp = Nd·xn.  (4)

The grading length L appears in none of these equations. Grading the band edge adds no charge under the stated premises.

**3. The condition on the grading length**

*Predict: the grading adds a constant uphill slope. At which point must you compare it with the electrostatic push?*

Differentiate (1) inside the graded layer and insert (2):

dU/dx = ΔEv/L − (q²Na/ε)(xp − x), 0 < x < L.  (5)

The right-hand side increases with x. Its largest value is therefore approached at x = L, the far end of the grade. If the slope is not positive there, it is not positive anywhere in the grade.

The other regions need no further condition. For x < 0, B is constant and (3) gives a slope that is negative or zero. For L < x < xp, B is again constant and (2) gives a negative slope. In the neutral regions U is flat.

So U never rises if and only if

ΔEv/L ≤ (q²Na/ε)(xp − L).

Multiplying by the positive quantity εL/(q²Na) gives

L(xp − L) ≥ λ², with λ² = εΔEv/(q²Na).  (6)

The length λ contains the step, the permittivity and the acceptor density, but not the bias.

**4. When does a suitable length exist?**

*Predict: a short grade is steep, and a long grade ends where the field is weak. Which L makes the left side of (6) largest?*

Complete the square:

L(xp − L) = xp²/4 − (L − xp/2)².

The maximum is xp²/4, reached at L = xp/2. A solution of (6) therefore exists if and only if

xp² ≥ 4λ².  (7)

To express this as a voltage, integrate (2) across the P side. The potential drop there is

VP = (qNa/ε) ∫₀^xp (xp − x) dx = qNa·xp²/(2ε).  (8)

Multiplying (7) by q²Na/(2ε) turns its left side into qVP and its right side into 2ΔEv:

qVP ≥ 2ΔEv.  (9)

The band bending on the P side must be at least twice the valence step. When (9) holds, solving L² − xp·L + λ² = 0 gives the permitted window

L₋ ≤ L ≤ L₊, L± = (xp/2)[1 ± √(1 − 2ΔEv/(qVP))].  (10)

The square root follows from 4λ²/xp² = 2ΔEv/(qVP). Both limits lie between 0 and xp, as the premises require.

**5. Bringing in the bias**

*Predict: forward bias reduces the total potential drop. What share of the remaining drop falls on the P side?*

Integrating (3) gives the n-side drop Vn = qNd·xn²/(2ε). Substituting xn = Na·xp/Nd from (4) gives Vn = VP·Na/Nd. The two drops add up to Vbi − V, so

VP = (Vbi − V)·Nd/(Na + Nd).  (11)

The built-in potential follows from the neutral layers. Let ηn and ηp be the values of EF − Ev in neutral n and neutral P at equilibrium, where the Fermi level EF is constant. Since U = −Ev, the hole energy falls from n to P by ηn − ηp. By (1), the same fall equals qVbi − ΔEv. Therefore

qVbi = ηn − ηp + ΔEv.  (12)

This does not depend on L, so neither does xp at a given bias.

Insert (11) into (9) and solve for V. A spike-free grading length exists if and only if

V ≤ Vmax, Vmax = Vbi − (2ΔEv/q)(1 + Na/Nd).  (13)

If Vmax is negative, no linear grade within the premises removes the spike at zero bias.

**6. The limit for a grade already built**

*Predict: L is fixed once the layer is made. Which L keeps the path clear up to the highest forward bias?*

For fixed L, condition (6) can be written as

xp ≥ L + λ²/L.  (14)

From (8) and (11),

Vbi − V = (1 + Na/Nd)·qNa·xp²/(2ε).

As V rises, xp shrinks. The last spike-free bias is reached when (14) becomes an equality:

VL = Vbi − (1 + Na/Nd)·[qNa/(2ε)]·(L + λ²/L)².  (15)

The best L makes the last bracket smallest. The identity

(L + λ²/L)² = 4λ² + (L − λ²/L)²

shows that this happens at L = λ. Putting L = λ into (15) gives VL = Vmax, in agreement with (13). The grade that tolerates the most forward bias thus has length λ.

**7. How the spike returns**

*Predict: just above VL, where is the top of the spike, and where is the dip in front of it?*

Let V exceed VL while xp is still larger than L. The slope (5) is then positive just before x = L, and the slope just after x = L is negative. The top of the spike is therefore at x = L.

Setting (5) to zero places the dip at

xm = xp − λ²/L.  (16)

If 0 ≤ xm < L, the slope (5) equals (q²Na/ε)(x − xm). Integrating it from xm to L gives the spike height

H = (q²Na/2ε)(L − xm)².  (17)

At V = VL, equality in (14) gives xm = L and hence H = 0. The spike grows continuously from zero as the bias passes VL. If xm is negative, U rises across the whole grade, so the spike is still present.

**8. Numerical illustration**

Take a model p-on-n HgCdTe junction with these assumed parameters:

- valence step ΔEv = 0.04 eV
- Fermi-level positions ηn = 0.25 eV and ηp = 0.04 eV
- relative permittivity 17, the same in both layers
- doping Na = 5 × 10¹⁵ cm⁻³ and Nd = 10¹⁶ cm⁻³

*Predict: does a spike-free grade exist at zero bias? Compare qVP with 2ΔEv.*

Equation (12) gives Vbi = 0.250 V. By (11), the P side takes VP = 0.167 V of this at zero bias. The bending qVP = 0.167 eV exceeds 2ΔEv = 0.0800 eV, so a solution exists.

The P-side depletion width from (8) is xp = 250 nm. The window (10) runs from L₋ = 34.9 nm to L₊ = 215 nm.

The grade that tolerates the most forward bias has L = λ = 86.7 nm. It keeps the hole path free of a spike up to Vmax = 0.130 V.

Now choose L = 60 nm, which lies inside the zero-bias window. Equation (15) gives VL = 0.113 V, below Vmax.

At a forward bias of 0.16 V this limit has been passed. The depletion width has shrunk to xp = 150 nm, still larger than L. The dip lies at xm = 24.9 nm, and (17) gives a spike of height H = 3.28 meV at the end of the grade.